# Si/Al ratio from silicon-29 NMR line areas in aluminosilicate networks: a numerical check

```python
"""
Result under test: in a network of Si and Al tetrahedra, each with four
bridging oxygens, each oxygen joining two tetrahedra, and no Al-O-Al link,
    Si/Al = sum_m I_m / sum_m (m/4) I_m = 4 / <m>,
where I_m is the 29Si NMR area of silicon with m links to Al.
Wider balance:  Si/Al = z (1 - a) / <m>,
    z = mean number of links per Al,
    a = fraction of the link ends on Al that lead to another Al.
A network is a list of links (pairs of tetrahedra); oxygens sit on links.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.optimize import nnls
from scipy.sparse import coo_matrix
from scipy.sparse.csgraph import connected_components

rng = np.random.default_rng(1)


def ratio_from_areas(areas):
    """Si/Al from the areas of the lines m = 0, 1, 2, ..."""
    areas = np.asarray(areas, float)
    return areas.sum() / np.sum(np.arange(len(areas)) / 4 * areas)


def diamond_links(size):
    """Periodic diamond net: two sublattices, four links per site."""
    cell = np.arange(size**3).reshape(size, size, size)
    partners = [cell] + [np.roll(cell, 1, axis=k) for k in range(3)]
    second = np.concatenate([p.ravel() for p in partners]) + size**3
    return np.column_stack((np.tile(cell.ravel(), 4), second))


def switch_links(links, attempts):
    """Disorder a net by exchanging link ends; all link numbers are kept."""
    pairs = [(int(i), int(j)) for i, j in links]
    present = {frozenset(p) for p in pairs}
    for _ in range(attempts):
        p, q = rng.integers(len(pairs), size=2)
        a, b = pairs[p]
        c, d = pairs[q]
        if rng.random() < 0.5:
            c, d = d, c
        new = {frozenset((a, c)), frozenset((b, d))}
        if len({a, b, c, d}) < 4 or new & present:
            continue
        present -= {frozenset((a, b)), frozenset((c, d))}
        present |= new
        pairs[p], pairs[q] = (a, c), (b, d)
    return np.array(pairs)


def place_with_avoidance(links, n_sites, n_al):
    """Put Al on random sites that have no Al neighbour."""
    neighbours = [[] for _ in range(n_sites)]
    for i, j in links:
        neighbours[i].append(j)
        neighbours[j].append(i)
    is_al = np.zeros(n_sites, bool)
    placed = 0
    for site in rng.permutation(n_sites):
        if placed == n_al:
            break
        if not any(is_al[k] for k in neighbours[site]):
            is_al[site] = True
            placed += 1
    assert placed == n_al
    return is_al


def links_to_al(links, is_al):
    i, j = links.T
    n = len(is_al)
    return (np.bincount(i, weights=is_al[j], minlength=n)
            + np.bincount(j, weights=is_al[i], minlength=n)).astype(int)


def census(links, is_al):
    """Line areas, true Si/Al, links per Al (z), Al-to-Al end fraction (a)."""
    m = links_to_al(links, is_al)
    degree = np.bincount(links.ravel(), minlength=len(is_al))
    areas = np.bincount(m[~is_al], minlength=5) / np.sum(~is_al)
    true_ratio = np.sum(~is_al) / np.sum(is_al)
    z = degree[is_al].mean()
    a = m[is_al].sum() / degree[is_al].sum()
    return areas, true_ratio, z, a


def double_cover_parts(links, n_sites):
    """2 for a connected net with even rings only, 1 if odd rings occur."""
    i, j = links.T
    rows = np.concatenate((i, j))
    cols = np.concatenate((j, i)) + n_sites
    graph = coo_matrix((np.ones(len(rows)), (rows, cols)),
                       shape=(2 * n_sites, 2 * n_sites))
    return connected_components(graph, directed=False)[0]


# ---- networks without Al-O-Al links --------------------------------------
size = 12
n_sites = 2 * size**3
n_al = n_sites // 4
ordered = diamond_links(size)
disordered = switch_links(ordered, 30000)
for net in (ordered, disordered):
    assert np.all(np.bincount(net.ravel(), minlength=n_sites) == 4)

al_ordered = place_with_avoidance(ordered, n_sites, n_al)
al_glass = place_with_avoidance(disordered, n_sites, n_al)
al_sublattice = np.zeros(n_sites, bool)
al_sublattice[rng.choice(size**3, n_al, replace=False)] = True

area_sets = []
for net, is_al in ((ordered, al_ordered), (ordered, al_sublattice),
                   (disordered, al_glass)):
    areas, true_ratio, z, a = census(net, is_al)
    assert a == 0 and z == 4
    assert abs(ratio_from_areas(areas) - true_ratio) < 1e-10
    area_sets.append(areas)
# same net, same composition, different spectrum
assert np.max(np.abs(area_sets[0] - area_sets[1])) > 0.05

# lower limit Si/Al = 1: alternation, possible only with even rings
al_alternating = np.arange(n_sites) >= size**3
areas_alt, true_alt, _, a_alt = census(ordered, al_alternating)
ratio_alt = ratio_from_areas(areas_alt)
assert a_alt == 0 and areas_alt[4] == 1
assert abs(ratio_alt - true_alt) < 1e-12 and abs(ratio_alt - 1) < 1e-12
parts_ordered = double_cover_parts(ordered, n_sites)
parts_disordered = double_cover_parts(disordered, n_sites)
assert parts_ordered == 2 and parts_disordered == 1

# ---- networks that break an assumption -----------------------------------
# Al placed at random, so that Al-O-Al links occur
random_ratios, random_a = [], []
for _ in range(200):
    is_al = np.zeros(n_sites, bool)
    is_al[rng.choice(n_sites, n_al, replace=False)] = True
    areas, true_random, z, a = census(disordered, is_al)
    simple = ratio_from_areas(areas)
    assert abs(simple * z * (1 - a) / 4 - true_random) < 1e-10
    random_ratios.append(simple)
    random_a.append(a)
mean_random = np.mean(random_ratios)
# tolerance: sampling error of the mean over 200 placements
assert abs(mean_random - (true_random + 1)) < 0.03
assert abs(np.mean(random_a) - n_al / n_sites) < 0.005

# some Al with five links, all to Si
si_si = np.flatnonzero(~al_glass[disordered].any(axis=1))
chosen = rng.choice(si_si, 25, replace=False)
five_linked = rng.choice(np.flatnonzero(al_glass), 50, replace=False)
extra = np.column_stack((disordered[chosen].ravel(), five_linked))
net_five = np.vstack((np.delete(disordered, chosen, axis=0), extra))
areas, true_five, z_five, a = census(net_five, al_glass)
simple_five = ratio_from_areas(areas)
assert a == 0 and z_five > 4.01
assert abs(simple_five * z_five / 4 - true_five) < 1e-10
assert simple_five < true_five - 0.01

# some Al outside the network, without links
al_outside = np.concatenate((al_glass, np.ones(45, bool)))
areas, true_outside, z_out, a = census(disordered, al_outside)
simple_outside = ratio_from_areas(areas)
assert abs(simple_outside * z_out / 4 - true_outside) < 1e-10
assert simple_outside > true_outside + 0.05

# cut Si-O-Si links: nonbridging oxygens on Si
net_cut = np.delete(disordered, chosen, axis=0)
areas, true_cut, _, _ = census(net_cut, al_glass)
assert abs(ratio_from_areas(areas) - true_cut) < 1e-10
degree_cut = np.bincount(net_cut.ravel(), minlength=n_sites)
apparent_m = (links_to_al(net_cut, al_glass) + 4 - degree_cut)[~al_glass]
misread_ratio = ratio_from_areas(np.bincount(apparent_m, minlength=5))
nbo_per_si = 2 * len(chosen) / np.sum(~al_glass)
assert abs(misread_ratio - 4 / (4 / true_cut + nbo_per_si)) < 1e-10
assert misread_ratio < true_cut - 0.01

# ---- worked example ------------------------------------------------------
example = np.array([0.20, 0.40, 0.28, 0.10, 0.02])
m_values = np.arange(5)
mean_m = np.sum(m_values * example) / example.sum()
ratio = ratio_from_areas(example)
al_fraction = 1 / (1 + ratio)
# one Na per Al: oxides Na2O, Al2O3, SiO2 in amounts 1/2, 1/2, ratio
oxides = np.array([0.5, 0.5, ratio])
oxides = 100 * oxides / oxides.sum()

# leverage of each area, and the uncertainty it leads to
leverage = ratio * (1 - m_values / mean_m) / example.sum()
for k in range(5):
    step = np.zeros(5)
    step[k] = 1e-5
    slope = (ratio_from_areas(example + step)
             - ratio_from_areas(example - step)) / 2e-5
    assert abs(slope - leverage[k]) < 1e-6
area_error = 0.01
ratio_error = area_error * np.sqrt(np.sum(leverage**2))
samples = example + area_error * rng.standard_normal((200000, 5))
sampled = 4 * samples.sum(axis=1) / (samples @ m_values)
# tolerance: sampling error and second-order terms
assert abs(sampled.std() / ratio_error - 1) < 0.02

# unequal relaxation: signal after repeated 90-degree pulses
delay = 60.0
t1 = np.array([40.0, 20.0, 20.0, 20.0, 20.0])
saturation = 1 - np.exp(-delay / t1)
for time_constant, factor in zip(t1[:2], saturation[:2]):
    signal = 1.0
    for _ in range(3):
        after_pulse = signal * np.cos(np.pi / 2)
        run = solve_ivp(lambda t, mz: (1 - mz) / time_constant,
                        (0, delay), [after_pulse], rtol=1e-9, atol=1e-11)
        signal = run.y[0, -1]
    assert abs(signal - factor) < 1e-6

# corrected ratios for the same measured areas
share = 0.05
nbo = 0.02
corrected = {
    "5% of Al link ends go to Al": 4 * (1 - share) / mean_m,
    "5% of Al have five links": (4 + share) / mean_m,
    "5% of Al have no links": 4 * (1 - share) / mean_m,
    "0.02 NBO per Si read as Al": 4 / (mean_m - nbo),
    "unequal T1 corrected": ratio_from_areas(example / saturation),
}

# overlapping lines: refit with all assumed positions wrong by 1 ppm
axis = np.arange(-150.0, -50.0, 0.1)
spacing, width = 5.0, 10.0
positions = -108.0 + spacing * m_values
sigma = width / (2 * np.sqrt(2 * np.log(2)))


def line_shapes(centres):
    offset = axis[:, None] - centres[None, :]
    return np.exp(-offset**2 / (2 * sigma**2)) / (sigma * np.sqrt(2 * np.pi))


spectrum = line_shapes(positions) @ example
fits = {}
for error in (-1.0, 0.0, 1.0):
    shapes = line_shapes(positions + error)
    fitted, _ = nnls(shapes, spectrum)
    misfit = np.max(np.abs(shapes @ fitted - spectrum)) / spectrum.max()
    fits[error] = (ratio_from_areas(fitted), 100 * misfit, 100 * fitted)
assert abs(fits[0.0][0] - ratio) < 1e-6
assert fits[-1.0][0] < ratio < fits[1.0][0]


def percent(values):
    return " ".join(f"{100 * v:.1f}" for v in values)


print("NETWORK TESTS")
print(f"tetrahedra {n_sites}, Al {n_al}, Si {n_sites - n_al}")
print("areas m=0..4 in %, true Si/Al, formula Si/Al:")
for name, areas in zip(("diamond, avoidance", "diamond, one sublattice",
                        "disordered, avoidance"), area_sets):
    print(f" {name}: {percent(areas)}; {(n_sites - n_al) / n_al:.4f},"
          f" {ratio_from_areas(areas):.4f}")
print(f"alternating diamond net: formula Si/Al {ratio_alt:.4f}")
print(f"double-cover parts: diamond {parts_ordered},"
      f" disordered {parts_disordered}")
print(f"random Al: true {true_random:.4f}, formula mean {mean_random:.4f}")
print(f" mean Al-to-Al end fraction {np.mean(random_a):.4f}")
print(f"five-linked Al: z {z_five:.4f}, true {true_five:.4f},"
      f" formula {simple_five:.4f}")
print(f"unlinked Al: z {z_out:.4f}, true {true_outside:.4f},"
      f" formula {simple_outside:.4f}")
print(f"cut links: NBO per Si {nbo_per_si:.4f}, true {true_cut:.4f},"
      f" misread {misread_ratio:.4f}")
print("WORKED EXAMPLE")
print(f"areas m=0..4: {percent(example)} %")
print(f"mean m {mean_m:.4f}")
print(f"Si/Al {ratio:.4f}")
print(f"Al share of tetrahedra {100 * al_fraction:.2f} %")
print(f"Na2O, Al2O3, SiO2: {oxides[0]:.2f}, {oxides[1]:.2f},"
      f" {oxides[2]:.2f} mol%")
print("change of Si/Al per +1% of total area, m=0..4:")
print(" " + " ".join(f"{0.01 * v:+.4f}" for v in leverage))
print(f"area error {100 * area_error:.1f} % of total each:"
      f" Si/Al error {ratio_error:.4f}")
print(f" same from random sampling {sampled.std():.4f}")
print("NEGLECTED EFFECTS: corrected Si/Al, change in %")
for name, value in corrected.items():
    print(f" {name}: {value:.4f}, {100 * (value / ratio - 1):+.2f}")
print(f"pulse delay {delay:.0f} s; T1 {t1[0]:.0f} s (m=0),"
      f" {t1[1]:.0f} s (m>0)")
print(f" signal factors {saturation[0]:.4f}, {saturation[1]:.4f}")
print(f"LINE OVERLAP: m=0 at {positions[0]:.0f} ppm,"
      f" spacing {spacing:.0f} ppm, full width {width:.0f} ppm")
for error, (value, misfit, fitted) in fits.items():
    print(f" position error {error:+.0f} ppm: Si/Al {value:.4f},"
          f" change {100 * (value / ratio - 1):+.1f} %")
    print(f"  largest misfit {misfit:.2f} % of peak; areas "
          + " ".join(f"{v:.1f}" for v in fitted) + " %")
print("every check passed")
```

Printed output:

```
NETWORK TESTS
tetrahedra 3456, Al 864, Si 2592
areas m=0..4 in %, true Si/Al, formula Si/Al:
 diamond, avoidance: 18.1 41.7 30.0 9.1 1.1; 3.0000, 3.0000
 diamond, one sublattice: 37.7 15.9 25.6 17.0 3.8; 3.0000, 3.0000
 disordered, avoidance: 16.7 43.8 30.1 8.3 1.2; 3.0000, 3.0000
alternating diamond net: formula Si/Al 1.0000
double-cover parts: diamond 2, disordered 1
random Al: true 3.0000, formula mean 3.9954
 mean Al-to-Al end fraction 0.2490
five-linked Al: z 4.0579, true 3.0000, formula 2.9572
unlinked Al: z 3.8020, true 2.8515, formula 3.0000
cut links: NBO per Si 0.0193, true 3.0000, misread 2.9572
WORKED EXAMPLE
areas m=0..4: 20.0 40.0 28.0 10.0 2.0 %
mean m 1.3400
Si/Al 2.9851
Al share of tetrahedra 25.09 %
Na2O, Al2O3, SiO2: 12.55, 12.55, 74.91 mol%
change of Si/Al per +1% of total area, m=0..4:
 +0.0299 +0.0076 -0.0147 -0.0370 -0.0593
area error 1.0 % of total each: Si/Al error 0.0777
 same from random sampling 0.0780
NEGLECTED EFFECTS: corrected Si/Al, change in %
 5% of Al link ends go to Al: 2.8358, -5.00
 5% of Al have five links: 3.0224, +1.25
 5% of Al have no links: 2.8358, -5.00
 0.02 NBO per Si read as Al: 3.0303, +1.52
 unequal T1 corrected: 3.1183, +4.46
pulse delay 60 s; T1 40 s (m=0), 20 s (m>0)
 signal factors 0.7769, 0.9502
LINE OVERLAP: m=0 at -108 ppm, spacing 5 ppm, full width 10 ppm
 position error -1 ppm: Si/Al 2.6102, change -12.6 %
  largest misfit 0.59 % of peak; areas 13.2 39.4 31.5 13.0 3.0 %
 position error +0 ppm: Si/Al 2.9851, change +0.0 %
  largest misfit 0.00 % of peak; areas 20.0 40.0 28.0 10.0 2.0 %
 position error +1 ppm: Si/Al 3.4655, change +16.1 %
  largest misfit 1.31 % of peak; areas 28.2 37.9 25.2 6.9 1.5 %
every check passed
```
